# Image energy of a charge near undoped graphene: a numerical check

```python
"""
Result under test: a static charge Q at height d above undoped freestanding
graphene (T = 0, static random-phase response) has the image energy
    W = -P Q^2 / (16 pi eps0 d),  P = g/(1+g),  g = e^2/(8 eps0 hbar v).
v: Dirac speed; chi: static response, density change = -chi * potential energy;
for fourfold degeneracy chi = q/(4 hbar v), q being the in-plane wavevector.
With permittivity e1 on the charge side and e2 behind the sheet, P/d becomes
R/(e1 d), R = (e2+2g-e1)/(e2+2g+e1).
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import expit, j0

# ---------- inputs ----------
speed = 1.0e6            # m/s, rough typical Dirac speed
height = 2.0             # nm
temperature = 300.0      # K
residual_density = 1e11  # cm^-2
ion_mass_u = 39.1        # potassium ion
eps_oxide, eps_silicon = 3.9, 11.7
sigma_length = 0.2       # nm, assumed rough sigma-band screening length
plane_shift = 0.1        # nm, assumed rough image-plane shift
bond = 0.142             # nm, sets the short-distance cutoff

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # eV nm
hbar_v = sc.hbar * speed / sc.e * 1e9                   # eV nm
alpha = coulomb / hbar_v
g = sc.e**2 / (8 * sc.epsilon_0 * sc.hbar * speed)
epsilon = 1 + g
P = g / (1 + g)


# ---------- response from diagonalization in U cos(q x) ----------
def cosine_response(U, N, nx=16, ny=36):
    """chi of one Dirac cone, units hbar = v = q = 1, plane waves -N..N."""
    n = 2 * N + 1
    sx = np.array([[0., 1.], [1., 0.]])
    sz = np.diag([1., -1.])
    cosine = np.kron(0.5 * (np.eye(n, k=1) + np.eye(n, k=-1)), np.eye(2))
    fixed = np.kron(np.diag(np.arange(-N, N + 1.)), sx) + U * cosine
    x, wx = np.polynomial.legendre.leggauss(nx)
    y, wy = np.polynomial.legendre.leggauss(ny)
    kx, wx = (x + 1) / 4, wx / 4
    t, wt = (y + 1) / 2, wy / 2
    ky, wky = t / (1 - t), wt / (1 - t)**2
    mean = 0.0
    for k, w in zip(kx, wx):
        H = (fixed + k * np.kron(np.eye(n), sx))[None, :, :] \
            + ky[:, None, None] * np.kron(np.eye(n), sz)[None, :, :]
        filled = np.linalg.eigh(H)[1][:, :, :n]
        values = np.sum(filled * (cosine @ filled), axis=(1, 2))
        mean += w * np.dot(wky, values)
    mean *= 4 / (4 * np.pi**2)     # four equal quadrants of k space
    return -2 * mean / U


def cosine_response_limit(U):
    """Remove the 1/N tail of the plane-wave cutoff."""
    return 2 * cosine_response(U, 16) - cosine_response(U, 8)


chi_small = 4 * cosine_response_limit(0.1)
assert abs(chi_small / 0.25 - 1) < 0.01   # finite amplitude and grid
strength = alpha / epsilon     # sheet potential peak times d over hbar v
chi_one = 4 * cosine_response_limit(strength)
chi_two = 4 * cosine_response_limit(2 * strength)


# ---------- thermal and doped response, in units 1/(hbar v) ----------
m_nodes, m_weights = np.polynomial.legendre.leggauss(300)
m_nodes, m_weights = 20 * (m_nodes + 1), 20 * m_weights
angles = (np.arange(32) + 0.5) * 2 * np.pi / 32


def chi_thermal(q, t):
    """Direct integral over both bands; t = kT/(hbar v), undoped."""
    u = np.cosh(m_nodes)[:, None]
    w = np.cos(angles)[None, :]
    f1 = expit(-q * (u + w) / (2 * t))
    f2 = expit(-q * (u - w) / (2 * t))
    inter = (1 - w**2) * (1 - f1 - f2) / (q * u)
    intra = -(np.sinh(m_nodes)[:, None]**2) * (f1 - f2) / (q * w)
    total = np.sum(m_weights[:, None] * (inter + intra)) * 2 * np.pi / 32
    return 4 / (4 * np.pi**2) * q**2 / 2 * total


def chi_doped(q, kF):
    """Closed form at zero temperature."""
    x = min(2 * kF / q, 1.0)
    return 2 / np.pi * (kF + np.pi * q / 8 - kF / 2 * np.sqrt(1 - x * x)
                        - q / 4 * np.arcsin(x))


assert abs(chi_thermal(1.0, 1e-3) / chi_small - 1) < 0.01
for q_test in (0.5, 2.0, 6.0):
    averaged = quad(lambda m: chi_doped(q_test, m) / (2 * np.cosh(m / 2)**2),
                    0, 60, points=[q_test / 2], limit=200)[0]
    assert abs(averaged / chi_thermal(q_test, 1.0) - 1) < 1e-4


def prefactor(d, chi, extra=0.0):
    """Image prefactor for any chi(q); extra*q adds sheet polarization."""
    def integrand(x):
        q = x / (2 * d)
        eps = 1 + 2 * np.pi * alpha * chi(q) / q + extra * q
        return np.exp(-x) * (1 - 1 / eps)
    return quad(integrand, 0, 40, limit=200, epsabs=1e-7, epsrel=1e-7)[0]


# prefactor from the numerically diagonalized response, at two heights
for d_test in (1.0, 10.0):
    assert abs(prefactor(d_test, lambda q: chi_small * q) - P) < 0.003


# ---------- Poisson equation on a grid, q = d = 1 ----------
def reflection(e1, e2):
    return (e2 + 2 * g - e1) / (e2 + 2 * g + e1)


def grid_potential(e1, e2, sheet):
    per_unit = 200
    h = 1 / per_unit
    size = 25 * per_unit + 1
    origin = 12 * per_unit
    link = np.where(np.arange(size + 1) <= origin, e2, e1).astype(float)
    bands = np.zeros((3, size))
    bands[1] = (link[:-1] + link[1:]) / h + h * (link[:-1] + link[1:]) / 2
    bands[0, 1:] = -link[1:-1] / h
    bands[2, :-1] = -link[1:-1] / h
    bands[1, origin] += 2 * sheet
    source = np.zeros(size)
    source[origin + per_unit] = 1.0
    return solve_banded((1, 1), bands, source)[origin + per_unit]


for e1, e2 in ((1, 1), (1, eps_oxide), (eps_silicon, 1)):
    induced = grid_potential(e1, e2, g) - grid_potential(e1, e1, 0.0)
    R_grid = -induced * 2 * e1 * np.exp(2.0)
    assert abs(R_grid - reflection(e1, e2)) < 1e-3   # grid error
    if (e1, e2) == (1, 1):
        assert abs(R_grid - P) < 1e-3


# ---------- induced density, force and work ----------
def density(r, d):
    """Induced charge per area divided by the external charge."""
    return -P * d / (2 * np.pi * (r * r + d * d)**1.5)


for r_test in (0.0, 1.0, 3.0):
    hankel = quad(lambda q: -P * q * j0(q * r_test) * np.exp(-q)
                  / (2 * np.pi), 0, 50, limit=300)[0]
    assert abs(hankel - density(r_test, 1.0)) < 1e-7


def attraction(d):
    """Force toward the sheet on a unit charge, eV/nm."""
    value = quad(lambda s: 2 * np.pi * s * d * d * density(s * d, d)
                 / (d * d * (1 + s * s)**1.5), 0, np.inf)[0]
    return -coulomb * value


def image_energy(d):
    return -P * coulomb / (4 * d)


for d_test in (1.0, 2.0, 5.0):
    work = -quad(lambda s: attraction(d_test / s) * d_test / s**2, 0, 1)[0]
    assert abs(work / image_energy(d_test) - 1) < 1e-6
fraction = -quad(lambda r: 2 * np.pi * r * density(r, height),
                 0, 5 * height)[0]

# ---------- sizes of neglected effects ----------
t_wave = sc.k * temperature / sc.e / hbar_v
kF = np.sqrt(np.pi * residual_density * 1e-14)
P_thermal = prefactor(height, lambda q: chi_thermal(q, t_wave))
P_thermal_far = prefactor(10.0, lambda q: chi_thermal(q, t_wave))
P_doped = prefactor(height, lambda q: chi_doped(q, kF))
P_doped_far = prefactor(10.0, lambda q: chi_doped(q, kF))
assert P < P_thermal < P_thermal_far < 1
assert P < P_doped < P_doped_far < 1
P_sigma = prefactor(height, lambda q: q / 4, sigma_length)
speed_ratio = 1 + strength / 4 * np.log(2 * height / bond)
P_fast = (g / speed_ratio) / (1 + g / speed_ratio)
ion_speed = np.sqrt(3 * sc.k * temperature / (ion_mass_u * sc.atomic_mass))

# ---------- output ----------
print(f"Dirac speed v = {speed:.2e} m/s")
print(f"hbar v = {hbar_v:.4f} eV nm")
print(f"e^2/(4 pi eps0) = {coulomb:.4f} eV nm")
print(f"coupling alpha = {alpha:.4f}")
print(f"g = {g:.4f}")
print(f"dielectric constant 1+g = {epsilon:.4f}")
print(f"image prefactor P = {P:.4f}")
print(f"chi*hbar*v/q, diagonalization, U=0.1 hbar v q: {chi_small:.5f}")
for d in (1.0, 2.0, 5.0, 10.0):
    print(f"d = {d:4.1f} nm: W = {image_energy(d):.4f} eV, "
          f"perfect conductor {-coulomb / (4 * d):.4f} eV")
print(f"force per charge at {height} nm = {attraction(height)*10:.3f} MV/cm")
print(f"induced charge inside r = {5*height:.0f} nm: -{fraction:.4f} Q")
print(f"permittivities: SiO2 {eps_oxide}, Si {eps_silicon}")
R_ox, R_si = reflection(1, eps_oxide), reflection(eps_silicon, 1)
print(f"R, vacuum side, graphene on SiO2 = {R_ox:.4f}")
print(f"R, same, bare SiO2 = {(eps_oxide-1)/(eps_oxide+1):.4f}")
print(f"R, charge inside Si, graphene then vacuum = {R_si:.4f}")
W_si = -R_si * coulomb / (4 * eps_silicon * height)
print(f"image energy in Si at {height} nm = {W_si:+.5f} eV")
W_metal = -coulomb / (4 * eps_silicon * height)
print(f"same with perfect metal contact = {W_metal:+.5f} eV")
print("Neglected effects:")
print(f"thermal length hbar v/kT at {temperature:.0f} K = {1/t_wave:.2f} nm")
print(f"P at {temperature:.0f} K: {P_thermal:.4f} at {height} nm, "
      f"{P_thermal_far:.4f} at 10 nm")
print(f"density {residual_density:.0e} cm^-2: 1/kF = {1/kF:.2f} nm")
print(f"P with this density: {P_doped:.4f} at {height} nm, "
      f"{P_doped_far:.4f} at 10 nm")
print(f"rough velocity enhancement at {height} nm = {speed_ratio:.3f}")
print(f"P with enhanced velocity = {P_fast:.4f}")
print(f"P with sigma length {sigma_length} nm = {P_sigma:.4f}")
print(f"|W| factor for plane shift {plane_shift} nm = "
      f"{height/(height-plane_shift):.4f}")
print(f"K+ thermal speed = {ion_speed:.1f} m/s, "
      f"ratio to v = {ion_speed/speed:.2e}")
print(f"nonlinearity parameter alpha/(1+g) = {strength:.4f}")
print(f"response/linear at U = {strength:.3f} hbar v q: {chi_one/0.25:.4f}")
print(f"response/linear at U = {2*strength:.3f} hbar v q: {chi_two/0.25:.4f}")
print("all assertions hold")
```

Printed output:

```
Dirac speed v = 1.00e+06 m/s
hbar v = 0.6582 eV nm
e^2/(4 pi eps0) = 1.4400 eV nm
coupling alpha = 2.1877
g = 3.4364
dielectric constant 1+g = 4.4364
image prefactor P = 0.7746
chi*hbar*v/q, diagonalization, U=0.1 hbar v q: 0.25031
d =  1.0 nm: W = -0.2788 eV, perfect conductor -0.3600 eV
d =  2.0 nm: W = -0.1394 eV, perfect conductor -0.1800 eV
d =  5.0 nm: W = -0.0558 eV, perfect conductor -0.0720 eV
d = 10.0 nm: W = -0.0279 eV, perfect conductor -0.0360 eV
force per charge at 2.0 nm = 0.697 MV/cm
induced charge inside r = 10 nm: -0.6227 Q
permittivities: SiO2 3.9, Si 11.7
R, vacuum side, graphene on SiO2 = 0.8301
R, same, bare SiO2 = 0.5918
R, charge inside Si, graphene then vacuum = -0.1955
image energy in Si at 2.0 nm = +0.00301 eV
same with perfect metal contact = -0.01538 eV
Neglected effects:
thermal length hbar v/kT at 300 K = 25.46 nm
P at 300 K: 0.8354 at 2.0 nm, 0.9227 at 10 nm
density 1e+11 cm^-2: 1/kF = 17.84 nm
P with this density: 0.8267 at 2.0 nm, 0.9182 at 10 nm
rough velocity enhancement at 2.0 nm = 1.412
P with enhanced velocity = 0.7088
P with sigma length 0.2 nm = 0.7771
|W| factor for plane shift 0.1 nm = 1.0526
K+ thermal speed = 437.5 m/s, ratio to v = 4.37e-04
nonlinearity parameter alpha/(1+g) = 0.4931
response/linear at U = 0.493 hbar v q: 1.0326
response/linear at U = 0.986 hbar v q: 1.1658
all assertions hold
```
